# Atomic entanglement in two separate Jaynes–Cummings cavities: a program that tests the result

```python
"""Finite intervals of zero concurrence for two atoms in separate cavities.

Initial state: (a|ee> + b|gg>)|00>, with a and b nonzero.
Each site: H = omega_a |e><e| + omega_c n + g(sigma_plus c + h.c.).
Delta = omega_a - omega_c, Omega = sqrt(Delta^2 + 4 g^2),
Q = 4 g^2/Omega^2, q(t) = Q sin^2(Omega t/2), r = |b|/|a|.
Result under test: C = 2|a|(1-q) max(0, |b| - |a|q).
Zero intervals have finite length exactly when r < Q.
Energies are in eV and times in hbar/eV; hbar = 1 in the formulas.
The reference side evolves the complete atom-cavity state numerically.
"""
import numpy as np
from scipy.constants import hbar, e as elementary_charge
from scipy.optimize import brentq

OMEGA_C = 2.0
G = 0.001
PHASE = 0.7
FS_PER_UNIT = hbar / elementary_charge * 1e15
SPIN_FLIP = np.fliplr(np.diag([-1.0, 1.0, 1.0, -1.0]))


def amplitudes(excited_probability):
    a = np.sqrt(excited_probability)
    b = np.sqrt(1 - excited_probability) * np.exp(1j * PHASE)
    return a, b


def make_evolver(delta, a, b):
    """Return psi(t) with indices atom A, cavity A, atom B, cavity B."""
    annihilate = np.diag(np.sqrt([1.0, 2.0]), 1)
    raise_atom = np.array([[0.0, 1.0], [0.0, 0.0]])
    exchange = np.kron(raise_atom, annihilate)
    site = ((OMEGA_C + delta) * np.kron(np.diag([1.0, 0.0]), np.eye(3))
            + OMEGA_C * np.kron(np.eye(2), np.diag([0.0, 1.0, 2.0]))
            + G * (exchange + exchange.T))
    total = np.kron(site, np.eye(6)) + np.kron(np.eye(6), site)
    energies, vectors = np.linalg.eigh(total)
    initial = np.zeros((2, 3, 2, 3), complex)
    initial[0, 0, 0, 0] = a
    initial[1, 0, 1, 0] = b
    coefficients = vectors.T @ initial.ravel()

    def evolve(t):
        psi = vectors @ (np.exp(-1j * energies * t) * coefficients)
        return psi.reshape(2, 3, 2, 3)
    return evolve


def atom_matrix(psi):
    """Columns are unnormalized atom states for each cavity outcome."""
    return psi.transpose(0, 2, 1, 3).reshape(4, 9)


def cavity_matrix(psi):
    assert np.max(np.abs(psi[:, 2])) < 1e-10
    assert np.max(np.abs(psi[:, :, :, 2])) < 1e-10
    return psi.transpose(1, 3, 0, 2)[:2, :2].reshape(4, 4)


def signed_wootters(matrix):
    """Wootters difference before its negative values are set to zero."""
    values = np.linalg.svd(matrix.T @ SPIN_FLIP @ matrix,
                           compute_uv=False)
    return values[0] - np.sum(values[1:])


def numerical_concurrence(matrix):
    return max(0.0, signed_wootters(matrix))


def site_concurrence(psi):
    values = np.linalg.svd(psi.reshape(6, 6), compute_uv=False)
    assert np.max(values[2:]) < 1e-10
    return 2 * values[0] * values[1]


def rabi_data(delta):
    frequency = np.hypot(delta, 2 * G)
    return frequency, 4 * G**2 / frequency**2


def transfer_probability(t, delta):
    frequency, maximum = rabi_data(delta)
    return maximum * np.sin(frequency * t / 2)**2


def atom_formula(a, b, q):
    return 2 * abs(a) * (1 - q) * max(0.0, abs(b) - abs(a) * q)


def cavity_formula(a, b, q):
    return 2 * abs(a) * q * max(0.0, abs(b) - abs(a) * (1 - q))


def dead_window(a, b, delta):
    frequency, maximum = rabi_data(delta)
    r = abs(b / a)
    start = 2 / frequency * np.arcsin(np.sqrt(r / maximum))
    return start, 2 * np.pi / frequency - start


def pure_concurrence(state):
    return 2 * abs(state[0] * state[3] - state[1] * state[2])


def explicit_decomposition(a, b, delta, t):
    """Construct the claimed optimal pure-state decomposition."""
    frequency, _ = rabi_data(delta)
    q = transfer_probability(t, delta)
    angle = frequency * t / 2
    u = (np.exp(-1j * (2 * OMEGA_C + delta) * t / 2)
         * (np.cos(angle) - 1j * delta / frequency * np.sin(angle)))
    ee = a * u**2
    single = abs(a)**2 * q * (1 - q)
    mixed = min(abs(ee * b), single)
    chi = np.angle(ee * b)
    states = []
    for theta in np.arange(4) * np.pi / 2:
        states.append(0.5 * np.array([
            ee, np.sqrt(mixed) * np.exp(1j * theta),
            np.sqrt(mixed) * np.exp(1j * (chi - theta)), b]))
    remainder = np.sqrt(max(0.0, single - mixed))
    states.append(np.array([0, remainder, 0, 0]))
    states.append(np.array([0, 0, remainder, 0]))
    states.append(np.array([0, 0, 0, abs(a) * q]))
    return states


# Compare full dynamics, both reduced concurrences and interval lengths.
cases = [(0.9, 0), (0.9, 2), (0.9, 4), (0.5, 0),
         (0.1, 0), (0.65, 1), (0.6, 1), (0.2, 2)]
samples = 800
largest_error = 0.0
for probability, detuning_ratio in cases:
    a, b = amplitudes(probability)
    delta = detuning_ratio * G
    evolve = make_evolver(delta, a, b)
    frequency, maximum = rabi_data(delta)
    period = 2 * np.pi / frequency
    dead_count = 0
    for t in np.arange(samples) * period / samples:
        psi = evolve(t)
        q = transfer_probability(t, delta)
        matrix = atom_matrix(psi)
        signed = signed_wootters(matrix)
        atom_error = abs(max(0.0, signed) - atom_formula(a, b, q))
        cavity_error = abs(numerical_concurrence(cavity_matrix(psi))
                           - cavity_formula(a, b, q))
        largest_error = max(largest_error, atom_error, cavity_error)
        dead_count += signed < -1e-10
        if abs(signed) > 1e-6:
            rho = matrix @ matrix.conj().T
            transposed = rho.reshape(2, 2, 2, 2).transpose(0, 3, 2, 1)
            lowest = np.linalg.eigvalsh(transposed.reshape(4, 4))[0]
            assert (lowest < -1e-12) == (signed > 0)
    r = abs(b / a)
    expected = 2 / np.pi * np.arccos(np.sqrt(min(1.0, r / maximum)))
    # The finite time grid can miss the boundaries and an isolated zero.
    assert abs(dead_count / samples - expected) < 3 / samples
assert largest_error < 1e-9

# Check the explicit decomposition and the lower bound on other ones.
rng = np.random.default_rng(12)
for probability, detuning_ratio in [(0.9, 0), (0.9, 2), (0.2, 2)]:
    a, b = amplitudes(probability)
    delta = detuning_ratio * G
    evolve = make_evolver(delta, a, b)
    period = 2 * np.pi / rabi_data(delta)[0]
    for fraction in (0.08, 0.17, 0.31, 0.46):
        t = fraction * period
        matrix = atom_matrix(evolve(t))
        rho = matrix @ matrix.conj().T
        states = explicit_decomposition(a, b, delta, t)
        rebuilt = sum(np.outer(s, s.conj()) for s in states)
        assert np.max(np.abs(rebuilt - rho)) < 1e-9
        average = sum(pure_concurrence(s) for s in states)
        assert abs(average - numerical_concurrence(matrix)) < 1e-9
        bound = 2 * (abs(rho[0, 3]) - rho[1, 1].real)
        for _ in range(20):
            random = (rng.normal(size=(9, 9))
                      + 1j * rng.normal(size=(9, 9)))
            unitary, _ = np.linalg.qr(random)
            alternative = matrix @ unitary
            average = sum(pure_concurrence(s) for s in alternative.T)
            assert average >= max(0.0, bound) - 1e-10

# Find window boundaries from the evolved state, not from the formula.
a, b = amplitudes(0.9)
r = abs(b / a)
windows = {}
for detuning_ratio in (0, 2):
    delta = detuning_ratio * G
    evolve = make_evolver(delta, a, b)
    period = 2 * np.pi / rabi_data(delta)[0]

    def boundary_function(t):
        return signed_wootters(atom_matrix(evolve(t)))

    start = brentq(boundary_function, 0, 0.45 * period, xtol=1e-9)
    end = brentq(boundary_function, 0.55 * period, period, xtol=1e-9)
    predicted = dead_window(a, b, delta)
    assert np.allclose((start, end), predicted, rtol=0, atol=1e-5)
    windows[detuning_ratio] = (start, end, period)

# The strongly detuned case must retain a positive minimum.
delta = 4 * G
evolve = make_evolver(delta, a, b)
frequency, maximum = rabi_data(delta)
period = 2 * np.pi / frequency
minimum = min(numerical_concurrence(atom_matrix(evolve(t)))
              for t in np.linspace(0, period, 801))
predicted_minimum = 2 * abs(a)**2 * (1 - maximum) * (r - maximum)
assert minimum > 0 and abs(minimum - predicted_minimum) < 1e-9

print(f"Cavity photon energy: {OMEGA_C:.3f} eV")
print(f"Coupling g: {G:.6f} eV")
print(f"g / cavity photon energy: {G / OMEGA_C:.6f} (dimensionless)")
print(f"Relative phase of b: {PHASE:.3f} rad")
print(f"Excited-pair probability: {abs(a)**2:.3f} (dimensionless)")
print(f"Ground-pair probability: {abs(b)**2:.3f} (dimensionless)")
print(f"|a|: {abs(a):.6f} (dimensionless)")
print(f"|b|: {abs(b):.6f} (dimensionless)")
print(f"r = |b|/|a|: {r:.6f} (dimensionless)")
for ratio in (0, 2):
    start, end, period = windows[ratio]
    print(f"Detuning {ratio}g: Delta = {ratio * G:.6f} eV")
    print(f"  Omega: {rabi_data(ratio * G)[0]:.6f} eV")
    print(f"  Q: {rabi_data(ratio * G)[1]:.6f} (dimensionless)")
    print(f"  Period: {period:.3f} hbar/eV")
    for label, value in (("Dead start", start), ("Dead end", end),
                         ("Dead length", end - start)):
        print(f"  {label}: {value:.3f} hbar/eV"
              f" = {value * FS_PER_UNIT:.3f} fs")
    print(f"  Dead fraction: {(end - start) / period:.6f} (dimensionless)")
print(f"Detuning 4g: Delta = {4 * G:.6f} eV")
print(f"  Omega: {frequency:.6f} eV")
print(f"  Q: {maximum:.6f} (dimensionless)")
print(f"  Minimum atomic concurrence: {minimum:.6f} (dimensionless)")

print("Resonance table: time in hbar/eV; other columns dimensionless")
print("time        q         C_atoms   C_cavities C_sites")
evolve = make_evolver(0, a, b)
start, end, period = windows[0]
for t in (0, start / 2, start, period / 4, period / 2, end, period):
    psi = evolve(t)
    excited = np.sum(np.abs(psi[0])**2)
    q_numeric = 1 - excited / abs(a)**2
    atoms = numerical_concurrence(atom_matrix(psi))
    cavities = numerical_concurrence(cavity_matrix(psi))
    sites = site_concurrence(psi)
    assert abs(q_numeric - transfer_probability(t, 0)) < 1e-9
    assert abs(sites - 2 * abs(a * b)) < 1e-9
    print(f"{t:10.3f}  {abs(q_numeric):.6f}  {atoms:.6f}"
          f"  {cavities:.6f}   {sites:.6f}")

# With reversed populations, resonance gives only an isolated zero.
a_reverse, b_reverse = amplitudes(0.1)
evolve = make_evolver(0, a_reverse, b_reverse)
half = numerical_concurrence(atom_matrix(evolve(period / 2)))
nearby = [numerical_concurrence(atom_matrix(evolve(f * period)))
          for f in (0.49, 0.51)]
assert half < 1e-9 and min(nearby) > 1e-5
print(f"Reversed excited-pair probability: {abs(a_reverse)**2:.3f}"
      " (dimensionless)")
print(f"Reversed, C at half period: {half:.6f} (dimensionless)")
print(f"Reversed, C at 0.49 period: {nearby[0]:.6f} (dimensionless)")
print(f"Reversed, C at 0.51 period: {nearby[1]:.6f} (dimensionless)")
print("verified")
```

Output:

```
Cavity photon energy: 2.000 eV
Coupling g: 0.001000 eV
g / cavity photon energy: 0.000500 (dimensionless)
Relative phase of b: 0.700 rad
Excited-pair probability: 0.900 (dimensionless)
Ground-pair probability: 0.100 (dimensionless)
|a|: 0.948683 (dimensionless)
|b|: 0.316228 (dimensionless)
r = |b|/|a|: 0.333333 (dimensionless)
Detuning 0g: Delta = 0.000000 eV
  Omega: 0.002000 eV
  Q: 1.000000 (dimensionless)
  Period: 3141.593 hbar/eV
  Dead start: 615.480 hbar/eV = 405.116 fs
  Dead end: 2526.113 hbar/eV = 1662.718 fs
  Dead length: 1910.633 hbar/eV = 1257.602 fs
  Dead fraction: 0.608173 (dimensionless)
Detuning 2g: Delta = 0.002000 eV
  Omega: 0.002828 eV
  Q: 0.500000 (dimensionless)
  Period: 2221.441 hbar/eV
  Dead start: 675.511 hbar/eV = 444.629 fs
  Dead end: 1545.931 hbar/eV = 1017.550 fs
  Dead length: 870.420 hbar/eV = 572.921 fs
  Dead fraction: 0.391827 (dimensionless)
Detuning 4g: Delta = 0.004000 eV
  Omega: 0.004472 eV
  Q: 0.200000 (dimensionless)
  Minimum atomic concurrence: 0.192000 (dimensionless)
Resonance table: time in hbar/eV; other columns dimensionless
time        q         C_atoms   C_cavities C_sites
     0.000  0.000000  0.600000  0.000000   0.600000
   307.740  0.091752  0.394949  0.000000   0.600000
   615.480  0.333333  0.000000  0.000000   0.600000
   785.398  0.500000  0.000000  0.000000   0.600000
  1570.796  1.000000  0.000000  0.600000   0.600000
  2526.113  0.333333  0.000000  0.000000   0.600000
  3141.593  0.000000  0.600000  0.000000   0.600000
Reversed excited-pair probability: 0.100 (dimensionless)
Reversed, C at half period: 0.000000 (dimensionless)
Reversed, C at 0.49 period: 0.000395 (dimensionless)
Reversed, C at 0.51 period: 0.000395 (dimensionless)
verified
```
